Kohn singularities sorted by relative Fermi surface curvature

1. Premises and conventions

I work at zero temperature with independent electrons, one band at each of the two points considered, and constant matrix elements. Spin gives a factor 2. The static susceptibility per volume is

χ(q) = 2 ∫ d³k/(2π)³ [f(k) − f(k+q)] / [ε(k+q) − ε(k)],

with f = 1 below the Fermi energy and f = 0 above it. With this sign χ is positive, and a potential component U_q induces the density −χ(q) U_q.

Let q₀ join two points of the Fermi surface, P₁ and P₂ = P₁ + q₀, whose velocities are antiparallel. I put the z axis along the velocity at P₂. The speeds are v₁ and v₂, both nonzero, and V = v₁ + v₂. I count the contribution of this one pair; if q₀ joins several pairs, their contributions add.

Near the points I measure wavevectors from P₁ and P₂ respectively, write p = (x, y) for the transverse part, and keep leading terms:

ε₁ = −ħv₁ [p_z − s₁(p)],
ε₂ = +ħv₂ [p_z − s₂(p)],

with energies counted from the Fermi energy. The functions s₁ and s₂ are the heights of the two pieces of Fermi surface. They are quadratic forms, s₁ = ½ p·A₁p and s₂ = ½ p·A₂p.

I move q along the common normal, q = q₀ + d ẑ, so d is a signed number. A state at p near P₁ is then coupled to p + d ẑ near P₂.

2. One function controls the mismatch

Set u = p_z − s₁(p). The two energies become

ε₁ = −ħv₁u, ε₂ = ħv₂(u + g), g(p) = d + s₁(p) − s₂(p).

So g is the distance along z between the two pieces of surface after one has been shifted by q. The matrix A₁ − A₂ is real and symmetric, so I can rotate x and y to its principal axes:

g = d + ½(κ₁x² + κ₂y²).

The eigenvalues κ₁ and κ₂ are the relative principal curvatures. For a sphere of radius kF and q₀ = 2kF ẑ, s₁ = p²/(2kF) and s₂ = −p²/(2kF), which gives κ₁ = κ₂ = 2/kF.

3. Integral along the normal

I integrate u from −Λ to Λ, with Λ fixed and larger than |g|. For g > 0 the occupation difference is +1 for u > 0, −1 for u < −g, and 0 between. Hence

∫ du (f₁ − f₂)/(ε₂ − ε₁)
= (1/ħ) [ ∫₀^Λ du/(Vu + v₂g) + ∫_g^Λ dw/(Vw − v₂g) ]
= (1/ħV) ln[ (V²Λ² − v₂²g²)/(v₁v₂g²) ].

In the second integral w = −u. For g < 0 the difference is +1 for u > |g| and −1 for u < 0, and the same two integrals appear with |g| in place of g. The formula therefore holds for both signs.

The numerator in the logarithm is smooth in g. What remains is −(2/ħV) ln|g|, so

χ_sing = −[1/(2π³ħV)] I(d), I(d) = ∫ dx dy ln|g|. (A)

The prefactor is 2 · 2/(2π)³ = 1/(2π³).

The antiparallel condition matters here. For parallel velocities with v₁ ≠ v₂, ε₁ = ħv₁u and ε₂ = ħv₂(u + g), and the occupations differ only between u = −g and u = 0. The integral is then ln(v₂/v₁)/[ħ(v₂ − v₁)] for either sign of g. It does not depend on g, so no singularity follows.

4. Where the singularity sits in the transverse plane

Let w = g − d. Where its gradient is nonzero, w can serve as a coordinate. For a smooth weight ρ(w) of bounded support,

∫ ρ(w) ln|d + w| dw = ∫ ρ(w′ − d) ln|w′| dw′,

and every derivative with respect to d falls on ρ. Such regions give smooth terms. If κ₁ and κ₂ are both nonzero, the singular part comes from p = 0. I can therefore choose a convenient fixed patch around that point, provided its edge either stays away from w = 0 or crosses that line at an angle.

"Singular part" below means what is left after removing power series in d. Changing the unit of length inside ln|d| adds a term linear in d to d ln|d|, and a constant to ln|d|.

5. Equal signs

Take κ₁, κ₂ > 0 and r = ½(κ₁x² + κ₂y²). The ellipse of given r has area 2πr/√(κ₁κ₂), so dx dy becomes 2π dr/√(κ₁κ₂). Up to r = R,

I = [2π/√(κ₁κ₂)] ∫₀^R ln|d + r| dr
= [2π/√(κ₁κ₂)] [ (d + R) ln|d + R| − R − d ln|d| ].

The first two terms are smooth at d = 0. If both curvatures are negative, |d − r| = |−d + r|, so d changes sign. With σ = +1 for two positive and σ = −1 for two negative curvatures, (A) gives

χ_sing = σ d ln|d| / [π²ħV√(κ₁κ₂)]. (B)

The value of χ stays finite, while its slope diverges logarithmically.

6. Opposite signs

Take κ₁ > 0 > κ₂; the reverse order merely exchanges x and y. Define X = √(κ₁/2) x and Y = √(|κ₂|/2) y, then α = X − Y and β = X + Y. Now

g = d + αβ, dx dy = (2/√|κ₁κ₂|) · ½ dα dβ.

I use the square |α|, |β| < L and write I = (2/√|κ₁κ₂|) J. Two quadrants have αβ > 0 and two have αβ < 0. Folding them onto the positive quadrant gives

J = ∫₀^L ∫₀^L dα dβ ln|d² − α²β²|.

At fixed t = αβ, dβ = dt/α and α runs from t/L to L. The integral of dα/α gives the weight ln(L²/t):

J = ∫₀^(L²) dt ln(L²/t) ln|d² − t²|.

This is even in d. For 0 < d < L² I differentiate, with principal values understood, and set t = ds and S = L²/d:

J′ = 2 ∫₀^S ds ln(S/s)/(1 − s²).

Two integrals are needed. The first is

∫₀^S ds/(1 − s²) = ½ ln[(S + 1)/(S − 1)].

The second follows by folding s > 1 onto s < 1 with s → 1/s and expanding the denominator:

−∫₀^∞ ds ln s/(1 − s²) = 2 ∑ 1/(2n − 1)² = π²/4, n = 1, 2, …

The part of the second integral beyond S must be taken away. Expanding it in 1/S, I get

∫_S^∞ ds ln s/(s² − 1) = ∑ S^(1−2n) [ ln S/(2n − 1) + 1/(2n − 1)² ].

The ln S terms cancel against ln S · ln[(S + 1)/(S − 1)] = 2 ln S ∑ S^(1−2n)/(2n − 1). What survives is

J′ = π²/2 − 2 ∑ (d/L²)^(2n−1)/(2n − 1)².

Since J is even, J′ is odd, and the first term becomes (π²/2) sgn d on both sides. The sum is an odd power series in d and therefore smooth. Thus J_sing = (π²/2)|d|, I_sing = π²|d|/√|κ₁κ₂|, and

χ_sing = −|d| / [2πħV√|κ₁κ₂|]. (C)

The slope now has a finite jump, and this term is an upward-pointing cusp.

7. One curvature vanishing along a strip

Let g = d + ½κ₁x² hold over a strip of length ℓ in y. This means that κ₂ is zero along the whole strip, and I count the contribution of the strip. For κ₁ > 0 and |x| < X₀, with X₀ fixed, and for d > 0,

I′ = ℓ ∫ dx/(d + ½κ₁x²)
= ℓ [ π√(2/(κ₁d)) − (4/(κ₁s)) arctan(s/X₀) ], s = √(2d/κ₁).

The arctan term contains only even powers of s, so it is a power series in d. For d < 0 put b = √(2|d|/κ₁). The principal value is

I′ = −ℓ (2/(κ₁b)) ln[(X₀ + b)/(X₀ − b)].

This is the same power series continued to negative d, because s = ib turns arctan into i artanh. The inverse square root is therefore present for d > 0 and absent for d < 0. Integrating it gives I_sing = 2πℓ√(2d/κ₁) for d > 0. For negative κ₁ the side is reversed, so

χ_sing = −[ℓ/(π²ħV)] √(2|d|/|κ₁|) for κ₁d > 0, and 0 for κ₁d < 0. (D)

A curvature that vanishes at a single point gives another power. Let κ₁ > 0 and let the next term in g be cy⁴ with c > 0. The x integral just done, with d replaced by d + cy⁴, leaves

I′_sing = π√(2/κ₁) ∫ dy/√(d + cy⁴), taken where d + cy⁴ > 0.

With y = (|d|/c)^(1/4) t this becomes π√(2/κ₁) c^(−1/4) C |d|^(−1/4). Here C = ∫dt/√(1 + t⁴) = 3.71 for d > 0. For d < 0, C = ∫dt/√(t⁴ − 1) over |t| > 1, which is 2.62. The integrals converge as 1/t² at large t. So I_sing = (4/3)π√(2/κ₁) c^(−1/4) C sgn(d)|d|^(3/4), a two-sided singularity. The square root in (D) needs the strip.

8. Both curvatures vanishing over an area

Let g = d over a flat patch of transverse area S₀. Then I = S₀ ln|d|, and

χ_sing = −[S₀/(2π³ħV)] ln|d|. (E)

Here χ itself diverges.

9. Collected result

Equal signs: σ d ln|d| / [π²ħV√(κ₁κ₂)].
Opposite signs: −|d| / [2πħV√|κ₁κ₂|].
One zero along a strip: −[ℓ/(π²ħV)]√(2|d|/|κ₁|), on the side κ₁d > 0.
Both zero over an area: −[S₀/(2π³ħV)] ln|d|.

As a check on (B) I take free electrons, where V = 2ħkF/m and κ₁ = κ₂ = 2/kF. This gives χ_sing = m d ln|d|/(4π²ħ²). The Lindhard function with ξ = q/(2kF) is

χ = (mkF/π²ħ²) { ½ + [(1 − ξ²)/(4ξ)] ln|(1 + ξ)/(1 − ξ)| }.

Near ξ = 1 the bracket contains ½(ξ − 1) ln|ξ − 1|. With ξ − 1 = d/(2kF) the coefficient of d ln|d| is again m/(4π²ħ²). The remaining terms have a slope that is continuous at ξ = 1.

10. Illustration: a longitudinal phonon in a model of Al

I use a free-electron model of fcc Al with three electrons per atom and an assumed cubic lattice constant a = 4 Å. There are 12 electrons in a³, so

kF = (36π²)^(1/3)/a = 1.77 Å⁻¹, κ₁ = κ₂ = 2/kF = 1.13 Å.

The curvatures have equal signs, so (B) applies. Consider a longitudinal mode along [100] with wavenumber q, and the component Q = q + G with G = 4π/a. The singularity Q = 2kF then falls at

q₁ = 2kF − 4π/a = 0.400 Å⁻¹,

inside the zone boundary at 2π/a = 1.57 Å⁻¹. I follow this one component.

Let the ion displacement be A exp(iqR) + c.c. along [100], and let W be the Fourier transform of one ion's potential at Q divided by the atomic volume Ω = a³/4. The potential component is U_Q = −iQAW. The electrons lower the energy per volume by χ|U_Q|², hence per ion by Ωχ(Q)Q²W²|A|². The harmonic potential energy per ion is ½Mω² · 2|A|² = Mω²|A|². Comparing the two,

Mω² contains −ΩQ²W²χ(Q).

Near q₁ the slope of χ contains m ln|d|/(4π²ħ²). When |d| is reduced by a factor of ten, this slope falls by m ln 10/(4π²ħ²), so the slope of Mω² rises. Dividing by 2Mω₁ gives the rise of the group velocity dω/dq in the limit of small d:

Δv = Ω(2kF)²W² [m/(4π²ħ²)] ln 10 / (2Mω₁).

For ω₁ I assume that the elastic line reaches q₁: ω₁ = q₁√(C₁₁/ρ) with ρ = M/Ω. The compiled room-temperature value is C₁₁ = 106.75 GPa (Blaschke), and M = 26.98 amu. The line has velocity 6170 m/s and gives ω₁ = 2.47 × 10¹³ s⁻¹. With an assumed W = 0.3 eV,

Δv = 100 m/s,

or 1.6 % of the elastic velocity, for each factor of ten by which q approaches q₁. This number belongs to the model with its assumed a, W and elastic line. Its logarithmic growth follows from the two relative curvatures having equal signs.